## Anticipated synchronisation of two lasers with delayed feedback

### Premises and conventions

A master laser receives its own light back from an external reflector. Part of its output is also injected into a slave laser, which may have a reflector of its own. The premises are as follows.

1. The two lasers have identical parameters and pump rates. Each emits in a single mode, and noise is omitted.
2. The optical field of each laser is the real part of $E(t)\,e^{i\omega_0 t}$, with the same reference frequency $\omega_0$ for both.
3. Each feedback loop contributes one round trip of delay $\tau$, equal for both lasers, and so the same feedback phase $\omega_0\tau$. The feedback rates are $k_m\ge 0$ and $k_s\ge 0$.
4. Injection is one-way, from master to slave, with rate $\sigma>0$ and flight time $t_c$.

Let $N$ be the carrier number and let $|E|^2$ be the photon number. The stimulated emission rate per photon is

$$P(N,|E|^2)=\frac{G\,(N-N_0)}{1+s|E|^2},\qquad G>0,\; s\ge 0 ,$$

and the net gain is $g=P-\gamma$, where $\gamma$ is the photon loss rate. With linewidth enhancement factor $\alpha$, the field equations are

$$\dot E_m(t)=\tfrac{1+i\alpha}{2}\,g_m(t)E_m(t)+k_m e^{-i\omega_0\tau}E_m(t-\tau), \tag{1}$$

$$\dot E_s(t)=\tfrac{1+i\alpha}{2}\,g_s(t)E_s(t)+k_s e^{-i\omega_0\tau}E_s(t-\tau)+\sigma e^{-i\omega_0 t_c}E_m(t-t_c). \tag{2}$$

The factors $e^{-i\omega_0\tau}$ and $e^{-i\omega_0t_c}$ arise because a delayed optical field carries the reference phase of its emission time. The carriers of either laser obey

$$\dot N=J-\frac{N}{T}-P(N,|E|^2)\,|E|^2, \tag{3}$$

with pump rate $J$ and carrier lifetime $T$.

### The synchronised solution

Write $\Delta=\tau-t_c$. The solution sought is

$$E_s(t)=e^{i\psi}E_m(t+\Delta) \tag{4}$$

for all $t$, with a constant phase $\psi$. The master field is not identically zero, and the carrier numbers are bounded. Nothing else is assumed about the time dependence of $E_m$, so it may be steady, periodic or chaotic.

**Step 1: the carriers must coincide.** By (4), the slave at time $t$ and the master at time $t+\Delta$ have the same photon number, $I(t)=|E_m(t+\Delta)|^2$. Let $D(t)=N_s(t)-N_m(t+\Delta)$. Subtracting the two copies of (3) cancels $J$ and $N_0$, which leaves

$$\dot D=-\left[\frac1T+\frac{G\,I}{1+sI}\right]D .$$

The bracket is at least $1/T$, so for any earlier time $t_0$

$$|D(t)|\le |D(t_0)|\,e^{-(t-t_0)/T}.$$

Since $D$ is bounded, letting $t_0\to-\infty$ gives $D(t)=0$. Hence $N_s(t)=N_m(t+\Delta)$, and therefore $g_s(t)=g_m(t+\Delta)$.

**Step 2: the derivative required by the master.** Differentiate (4) and use (1) at time $t+\Delta$. Because $t+\Delta-\tau=t-t_c$,

$$\dot E_s(t)=\tfrac{1+i\alpha}{2}g_m(t+\Delta)E_s(t)+k_m e^{i(\psi-\omega_0\tau)}E_m(t-t_c). \tag{5}$$

**Step 3: the derivative required by the slave.** Equation (4) also gives $E_s(t-\tau)=e^{i\psi}E_m(t-t_c)$. Equation (2) then becomes

$$\dot E_s(t)=\tfrac{1+i\alpha}{2}g_s(t)E_s(t)+\left[k_s e^{i(\psi-\omega_0\tau)}+\sigma e^{-i\omega_0t_c}\right]E_m(t-t_c). \tag{6}$$

**Step 4: comparison.** The gain terms in (5) and (6) are equal by Step 1. At a time when $E_m(t-t_c)\ne0$, equality of the remaining terms requires

$$(k_m-k_s)\,e^{i(\psi-\omega_0\tau)}=\sigma e^{-i\omega_0t_c}. \tag{7}$$

Taking moduli gives $|k_m-k_s|=\sigma$. There are two cases:

$$k_m=k_s+\sigma,\qquad \psi=\omega_0(\tau-t_c)\pmod{2\pi}, \tag{8}$$

$$k_s=k_m+\sigma,\qquad \psi=\omega_0(\tau-t_c)+\pi\pmod{2\pi}. \tag{9}$$

**Step 5: the converse.** Suppose that (8) or (9) holds and that $E_m,N_m$ is any solution of the master equations. Set $E_s(t)=e^{i\psi}E_m(t+\Delta)$ and $N_s(t)=N_m(t+\Delta)$. The slave carrier equation is then the master's equation shifted in time, and (7) makes (5) and (6) identical. The slave equations are satisfied at every $t$.

Thus a solution of form (4) with a free constant phase exists if and only if $|k_m-k_s|=\sigma$. In case (8) the full optical fields, including the reference oscillation, coincide after the time shift:

$$E_s(t)e^{i\omega_0t}=E_m(t+\Delta)e^{i\omega_0(t+\Delta)} .$$

In case (9) they have opposite signs. If this sign reversal is excluded, the condition is $k_m=k_s+\sigma$. These statements concern the existence of the solution, not its attraction of neighbouring slave states.

### Open loop and the meaning of anticipation

For an open-loop slave, $k_s=0$. Case (9) would need $k_m=-\sigma<0$, which contradicts $k_m\ge0$. What remains is

$$\boxed{k_m=\sigma,\qquad |E_s(t)|^2=|E_m(t+\tau-t_c)|^2.} \tag{10}$$

The slave leads the master if $t_c<\tau$, coincides with it in time if $t_c=\tau$, and follows it if $t_c>\tau$. The lead is compatible with causality. The light emitted by the master at time $t-t_c$ drives the slave at time $t$, and the same emission returns to the master at time $t-t_c+\tau=t+\Delta$. When $k_m=\sigma$, both lasers receive this drive with equal strength, the slave earlier by $\Delta$.

For $k_s=0$, equation (7) can be satisfied for every value of $\omega_0t_c$ by the choice of $\psi$. The injection path therefore needs no adjustment on the scale of the optical wavelength.

### Strong-injection locking

A different regime arises when injection holds the open-loop slave below its free-running threshold. Assume that its net loss $\Gamma(t)=-g_s(t)$ stays above a constant $\Gamma_0>0$. Define

$$q(t)=e^{-i\omega_0t_c}E_m(t-t_c),\qquad \lambda(t)=\tfrac{1+i\alpha}{2}\Gamma(t).$$

Equation (2) with $k_s=0$ reads $\dot E_s=-\lambda E_s+\sigma q$. Split the field as $E_s=\sigma q/\lambda+r$. Substitution gives

$$\dot r=-\lambda r-\sigma\frac{d}{dt}\!\left(\frac q\lambda\right). \tag{11}$$

Since $\operatorname{Re}\lambda=\Gamma/2\ge\Gamma_0/2$, the modulus of $r$ decays at a rate of at least $\Gamma_0/2$ apart from the source term. If $M$ is an upper bound of $|d(q/\lambda)/dt|$, integration from time 0 gives

$$|r(t)|\le |r(0)|e^{-\Gamma_0t/2}+\frac{2\sigma M}{\Gamma_0}. \tag{12}$$

After the initial term has decayed, $r$ is small compared with $\sigma q/\lambda$ provided that $q/\lambda$ changes by a small fraction of itself during $2/\Gamma_0$. Under this premise,

$$E_s(t)\simeq\frac{2\sigma e^{-i\omega_0t_c}}{(1+i\alpha)\Gamma(t)}\,E_m(t-t_c). \tag{13}$$

The slave phase follows the master phase with lag $t_c$ and the constant offset $-\omega_0t_c-\arctan\alpha$. If the fractional variation of $\Gamma$ is also small, the amplitude follows $|E_m(t-t_c)|$ in proportion. The delay $\tau$ does not enter the lag, because the slave follows the injected field itself.

For constant $\Gamma$, let $a$ be the amplitude ratio $|E_s(t)|/|E_m(t-t_c)|$ in (13). Then

$$\Gamma=\frac{2\sigma}{a\sqrt{1+\alpha^2}}, \tag{14}$$

so at fixed $a$ the response time $2/\Gamma$ falls as $1/\sigma$. This is the sense in which the injection is strong.

The small additional lag follows from a component $q\propto e^{i\Omega t}$. The driven solution is $E_s=\sigma q/(\lambda+i\Omega)$, whose phase relative to $q$ is $-\arctan(\alpha+2\Omega/\Gamma)$. Its slope at $\Omega=0$ gives an additional delay

$$\delta=\frac{2}{\Gamma(1+\alpha^2)}=\frac{a}{\sigma\sqrt{1+\alpha^2}}. \tag{15}$$

The total lag for slow envelopes is therefore $t_c+\delta$.

### Numerical illustration: an open-loop pair of DFB lasers

Consider a model pair of distributed-feedback (DFB) lasers at 1.55 µm with $k_s=0$, $\tau=$ 5 ns and $t_c=$ 2 ns. Let a received field enter either laser at the rate $\kappa\sqrt\eta$, where $\eta$ is the power arriving at the facet in the laser mode divided by the power emitted by the master. The coupling rate is assumed to be $\kappa=$ 100 ns⁻¹.

The master's loop returns $\eta_m=$ 0.01, so

$$k_m=\kappa\sqrt{\eta_m}=10.0\ \text{ns}^{-1}.$$

The injection path delivers $\eta_l=$ 0.04 before adjustment, which gives $\sigma=$ 20.0 ns⁻¹. This violates (10). An attenuator in the injection path must transmit the power fraction

$$\left(\frac{k_m}{\sigma}\right)^2=\frac{\eta_m}{\eta_l}=0.250,$$

which is an attenuation of 6.02 dB. With it in place $\sigma=k_m$, and the synchronised solution has the slave leading the master by

$$\tau-t_c=3.00\ \text{ns},$$

or 5.80 × 10⁵ optical periods.

For comparison, replace the attenuator by an amplifier that raises the received power fraction to 1, so that $\sigma=\kappa$, and let the flight time remain 2 ns. Take the assumed values $\alpha=$ 3 and $a=$ 1.1, and assume that the slave is in the locked regime with constant $\Gamma$. Equation (14) gives $\Gamma=$ 57.5 ns⁻¹, and (15) gives $\delta=$ 3.48 ps, less than a hundredth of $t_c$. For envelopes slow compared with $2/\Gamma$, the slave now lags the master by 2.00 ns instead of leading it by 3.00 ns.